# Retardation and the LO–TO splitting near q = 0

## What to do at the zone centre

A phonon calculation for a polar crystal must choose what to report at $\mathbf q=0$. Density functional perturbation theory with zero macroscopic field gives three equal optical frequencies $\omega_{TO}$ in a cubic crystal with two atoms per cell. Adding the long-range electrostatic term raises one of them to $\omega_{LO}$, and which vibration is raised depends on the direction from which $\mathbf q$ approaches zero. Yet a cubic crystal has no preferred direction at $\mathbf q=0$. Should the splitting be kept, or removed because light travels at finite speed?

It should be kept for the phonon dispersion of a bulk insulator on any ordinary mesh. Retardation does restore the threefold degeneracy, at $\omega_{LO}$ rather than $\omega_{TO}$, but the three frequencies are equal only at $q=0$ and nearly equal, on the scale of the LO–TO splitting, only for $q\ll q_*$, where

$$q_*=\frac{\omega_{LO}\sqrt{\varepsilon_\infty}}{c}.$$

This wavevector is typically $10^{-5}$ to $10^{-4}$ of $2\pi/a$, with $a$ the cubic lattice constant. The expansions below show how the degeneracy is lost below $q_*$ and how the electrostatic result emerges above it.

## Ions and field

Let the sublattices have masses $m_1,m_2$, displacements $\mathbf u_1,\mathbf u_2$ and Born charges $+Ze,-Ze$. Cubic symmetry makes the restoring constant $K$ and the charge isotropic. In a macroscopic field $\mathbf E$,

$$m_1\ddot{\mathbf u}_1=-K(\mathbf u_1-\mathbf u_2)+Ze\mathbf E,\qquad
m_2\ddot{\mathbf u}_2=K(\mathbf u_1-\mathbf u_2)-Ze\mathbf E .$$

Divide each equation by its mass and subtract. With $\mathbf u=\mathbf u_1-\mathbf u_2$, $1/\mu=1/m_1+1/m_2$ and $\omega_{TO}^2=K/\mu$,

$$\ddot{\mathbf u}=-\omega_{TO}^2\mathbf u+\frac{Ze}{\mu}\mathbf E,\qquad \mathbf P=\frac{Ze}{V}\mathbf u .$$

Here $V$ is the primitive-cell volume and $\mathbf P$ the ionic polarization. The electrons respond through a constant $\varepsilon_\infty$, so $\mathbf D=\varepsilon_0\varepsilon_\infty\mathbf E+\mathbf P$. The crystal is infinite, harmonic and undamped, and $K$ is taken at $q=0$.

For fields varying as $e^{i\mathbf q\cdot\mathbf r-i\omega t}$, Maxwell's equations give $\mathbf q\times\mathbf E=\omega\mathbf B$ and $\mathbf q\times\mathbf B=-\mu_0\omega\mathbf D$. Eliminating $\mathbf B$, using $\mu_0\varepsilon_0=1/c^2$ and expanding the double cross product, we obtain

$$\mathbf q(\mathbf q\cdot\mathbf E)-q^2\mathbf E+\kappa^2\mathbf E=-\frac{\kappa^2}{\varepsilon_0\varepsilon_\infty}\mathbf P,\qquad \kappa^2=\frac{\varepsilon_\infty\omega^2}{c^2}.$$

Take the scalar product with $\mathbf q$. The first two terms cancel, so for $\omega\ne0$ we have $\mathbf q\cdot\mathbf E=-\mathbf q\cdot\mathbf P/(\varepsilon_0\varepsilon_\infty)$. Putting this back and dividing by $\kappa^2-q^2$ gives, away from $q=\kappa$,

$$\mathbf E=-\frac{\mathbf q(\mathbf q\cdot\mathbf P)-\kappa^2\mathbf P}{\varepsilon_0\varepsilon_\infty(q^2-\kappa^2)} .$$

The two limits of this expression do not commute:

- **Infinite light speed first.** Then $\kappa\to0$ and $\mathbf E=-\hat{\mathbf q}(\hat{\mathbf q}\cdot\mathbf P)/(\varepsilon_0\varepsilon_\infty)$. The direction of $\mathbf q$ survives however small $q$ is, and transverse motion feels no field.
- **Zero wavevector first, at nonzero frequency.** Then $\mathbf E=-\mathbf P/(\varepsilon_0\varepsilon_\infty)$ for every polarization.

In the second case the wave is uniform, so $\mathbf B=0$. No magnetic field is available to balance a changing $\mathbf D$, hence $\mathbf D=0$. This is the condition that a longitudinal wave satisfies at any $q$, and here it holds for all three polarizations. The equation of motion becomes

$$-\omega^2\mathbf u=-\omega_{TO}^2\mathbf u-\Delta\,\mathbf u,\qquad \Delta=\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty\mu V},$$

so all three vibrations have $\omega^2=\omega_{TO}^2+\Delta=\omega_{LO}^2$.

## The transverse branches

At finite $q$, longitudinal motion still has $\mathbf E=-\mathbf P/(\varepsilon_0\varepsilon_\infty)$ and stays at $\omega_{LO}$. For transverse motion $\mathbf q\cdot\mathbf P=0$. Writing $\Omega=cq/\sqrt{\varepsilon_\infty}$ for the frequency of light uncoupled from the ions,

$$\mathbf E=\frac{\mathbf P}{\varepsilon_0\varepsilon_\infty}\,\frac{\kappa^2}{q^2-\kappa^2}
=\frac{\mathbf P}{\varepsilon_0\varepsilon_\infty}\,\frac{\omega^2}{\Omega^2-\omega^2}.$$

The equation of motion then requires

$$(\omega_{TO}^2-\omega^2)(\Omega^2-\omega^2)=\Delta\,\omega^2 .$$

Expand the product and use $\omega_{TO}^2+\Delta=\omega_{LO}^2$:

$$\omega^4-(\omega_{LO}^2+\Omega^2)\omega^2+\omega_{TO}^2\Omega^2=0 .$$

Define $y=\omega^2/\omega_{LO}^2$, $r=\omega_{TO}^2/\omega_{LO}^2$ and $x=q/q_*$. Since $\Omega/\omega_{LO}=x$, division by $\omega_{LO}^4$ gives

$$y^2-(1+x^2)y+rx^2=0,\qquad y_\pm=\frac{1+x^2\pm S}{2},\qquad S=\sqrt{(1+x^2)^2-4rx^2}.$$

Each root serves two transverse polarizations. These mixed modes of light and vibration are phonon polaritons.

The scale $q_*$ has a second form. In a static field $\mathbf u=Ze\mathbf E/(\mu\omega_{TO}^2)$, so $\mathbf P=\varepsilon_0\varepsilon_\infty(\Delta/\omega_{TO}^2)\mathbf E$ and

$$\varepsilon_s=\varepsilon_\infty\left(1+\frac{\Delta}{\omega_{TO}^2}\right)=\frac{\varepsilon_\infty}{r},\qquad
q_*=\frac{\omega_{LO}\sqrt{\varepsilon_\infty}}{c}=\frac{\omega_{TO}\sqrt{\varepsilon_s}}{c}.$$

An estimate of the form $\omega\sqrt\varepsilon/c$ therefore gives one value, provided $\omega_{LO}$ is paired with $\varepsilon_\infty$ or $\omega_{TO}$ with $\varepsilon_s$.

## Small wavevector: how the degeneracy is lost

Put $y_+=1+\eta$ into the quadratic. The constants cancel, leaving

$$\eta^2+(1-x^2)\eta-(1-r)x^2=0,\qquad\text{or}\qquad \eta=(1-r)x^2+x^2\eta-\eta^2 .$$

For small $x$ the first term dominates. Inserting $\eta\simeq(1-r)x^2$ into the other two adds $(1-r)x^4-(1-r)^2x^4=r(1-r)x^4$. Thus

$$\eta=(1-r)x^2\left[1+rx^2+O(x^4)\right].$$

To obtain the frequency, expand $\sqrt{1+\eta}=1+\eta/2-\eta^2/8+\dots$. The $x^4$ coefficient is $r(1-r)/2-(1-r)^2/8=(1-r)(5r-1)/8$, so

$$\frac{\omega_+-\omega_{LO}}{\omega_{LO}}=\frac{1-r}{2}x^2\left[1+\frac{5r-1}{4}x^2+O(x^4)\right].$$

The leading term also supplies a bound. At $\eta=(1-r)x^2$ the left side of the quadratic for $\eta$ equals $-r(1-r)x^4\le0$. The parabola opens upward, so its positive root cannot lie below this value. Because $\Delta/\omega_{LO}^2=1-r$,

$$\frac{\omega_+^2-\omega_{LO}^2}{\Delta}\ge x^2 .$$

To keep this gap in squared frequency below one per cent of $\Delta$, it is therefore necessary that $q<0.1\,q_*$. Being merely below $q_*$ is not enough for near-degeneracy.

The lower branch obeys $y_-=rx^2/(1+x^2-y_-)$. Its leading term is $y_-\simeq rx^2$, which means $\omega_-\simeq cq/\sqrt{\varepsilon_s}$. This is light slowed by ions that follow the field. Its two polarizations go to zero frequency at $q=0$ and are not part of the optical triplet.

## Large wavevector: how the electrostatic result returns

Here "large" means $q\gg q_*$ while still $q\ll2\pi/a$. Rearrange the quadratic as

$$r-y_-=\frac{y_-(1-y_-)}{x^2}.$$

To leading order $y_-=r$ on the right, so $r-y_-\simeq r(1-r)/x^2$. The derivative of $y(1-y)$ at $y=r$ is $1-2r$. Lowering $y$ by the leading shift therefore gives

$$r-y_-=\frac{r(1-r)}{x^2}\left[1-\frac{1-2r}{x^2}+O(x^{-4})\right].$$

Let $s=(r-y_-)/r$. Then $\omega_-/\omega_{TO}=\sqrt{1-s}$ and $1-\sqrt{1-s}=s/2+s^2/8+\dots$. Collecting the correction, $-(1-2r)+(1-r)/4=(7r-3)/4$, we find

$$\frac{\omega_{TO}-\omega_-}{\omega_{TO}}=\frac{1-r}{2x^2}\left[1+\frac{7r-3}{4x^2}+O(x^{-4})\right].$$

The roots sum to $1+x^2$, so $y_+\simeq x^2+1-r$ and the upper branch runs away along the light line. What remains near the phonon frequencies is a transverse pair at $\omega_{TO}$ and one longitudinal mode at $\omega_{LO}$.

## Which branch is the vibration?

Frequencies alone do not show where the ionic motion goes. Start with no displacement and no fields, and give the sublattices a sudden transverse relative velocity $v_0$, modulated in space with wavevector $\mathbf q$. For a transverse force amplitude $f$ per cell, acting on the relative coordinate, the equation of motion gives

$$u=\frac{f}{\mu}\,\frac{\Omega^2-\omega^2}{(\omega_+^2-\omega^2)(\omega_-^2-\omega^2)}
=\frac f\mu\left[\frac{W_+}{\omega_+^2-\omega^2}+\frac{W_-}{\omega_-^2-\omega^2}\right].$$

Multiply by $\omega_+^2-\omega^2$ and set $\omega=\omega_+$ to isolate the upper share:

$$W_+=\frac{\omega_+^2-\Omega^2}{\omega_+^2-\omega_-^2}
=\frac12\left[1+\frac{1-x^2}{S}\right],\qquad W_-=1-W_+ .$$

The second form uses $y_+-x^2=(1-x^2+S)/2$ and $y_+-y_-=S$. Each term in the response is that of a simple oscillator, so the velocity after the kick is $v_0[W_+\cos\omega_+t+W_-\cos\omega_-t]$.

At $x=1$ the shares are equal for any $r<1$. This gives $q_*$ a precise meaning for the velocity kick, although nothing changes abruptly there. Other measures cross elsewhere on the same scale: the fraction of the mode energy held by the lattice, kinetic plus spring, is $\tfrac12W_\pm(1+r/y_\pm)$, and it is equal in the two branches at $x=\sqrt r$. To expand the shares, write $S^2=(1-x^2)^2+4(1-r)x^2$. It follows that $W_+\simeq1-(1-r)x^2$ for small $x$ and $W_+\simeq(1-r)/x^2$ for large $x$. Measured by this kick, the transverse vibration belongs to the upper branch at $q=0$ and to the lower branch in the electrostatic regime. The lower branch still displaces the ions as $q\to0$, holding a fraction $(1-r)/2$ of its energy in the springs, but it does so quasi-statically.

If the Born charge tends to zero, $r\to1$ and $S\to|1-x^2|$. The transfer of weight then narrows to a step at $x=1$, where uncoupled light crosses the phonon. When $4(1-r)x^2\ll(1-x^2)^2$, the smaller share is close to $(1-r)x^2/(1-x^2)^2$. This reduces to the two expansions above only for $x\ll1$ or $x\gg1$, so they fail near the crossing even when the coupling is weak.

## A model crystal

Take a face-centred cubic model with $a=0.50$ nm, masses 30 u and 60 u, $Z=2$, $\varepsilon_\infty=3$ and $\nu_{TO}=\omega_{TO}/2\pi=10$ THz. The cell volume is $V=a^3/4=3.125\times10^{-29}\ \mathrm{m^3}$ and the reduced mass is $3.321\times10^{-26}$ kg. These give $\Delta=3.725\times10^{27}\ \mathrm{s^{-2}}$, and hence

$$\omega_{LO}=\sqrt{(3.948+3.725)\times10^{27}}\ \mathrm{s^{-1}}=8.76\times10^{13}\ \mathrm{s^{-1}},$$

or $\nu_{LO}=13.94$ THz. Then $r=0.5145$, $\varepsilon_s=3/0.5145=5.83$, and

$$q_*=\frac{8.76\times10^{13}\times\sqrt3}{2.998\times10^8}\ \mathrm{m^{-1}}=5.06\times10^5\ \mathrm{m^{-1}}.$$

The wavelength $2\pi/q_*$ is 12.4 micrometres. The zone fraction is

$$\frac{q_*}{2\pi/a}=\frac{a\,\nu_{LO}\sqrt{\varepsilon_\infty}}{c}=4.0\times10^{-5}.$$

It is the ratio of the lattice constant to the wavelength that light of frequency $\nu_{LO}$ would have if only the electrons responded, $c/(\nu_{LO}\sqrt{\varepsilon_\infty})$. A soft model crystal with $\nu_{LO}=5$ THz, $a=0.6$ nm and $\varepsilon_\infty=2.5$ gives $1.6\times10^{-5}$. A stiff one with 40 THz, 0.4 nm and 4.0 gives $1.1\times10^{-4}$. The round figure $10^{-4}$ is thus the upper end of this range.

Through the crossover the branches are:

| $q/q_*$ | $\nu_-$ (THz) | $\nu_+$ (THz) | $W_+$ |
|---:|---:|---:|---:|
| 0 | 0 | 13.94 | 1 |
| 0.1 | 1.00 | 13.97 | 0.995 |
| 0.5 | 4.69 | 14.86 | 0.866 |
| 1 | 7.68 | 18.16 | 0.500 |
| 2 | 9.38 | 29.73 | 0.134 |
| 10 | 9.98 | 139.75 | 0.005 |

At $q_*$ the upper branch is already 4.2 THz above $\nu_{LO}$, more than the LO–TO splitting of 3.9 THz.

The first corrections can be judged against these roots. At $x=0.5$ the leading small-$q$ term gives a gap $\nu_+-\nu_{LO}$ of $13.94\times0.4855\times0.25/2=0.846$ THz. The correction multiplies it by $1+0.393\times0.25=1.098$, giving 0.929 THz. The root gives 0.923 THz, so the error relative to that gap falls from about 8% to below 1%.

At $x=2$ the leading large-$q$ lowering of $\nu_{TO}$ is $10\times0.4855/8=0.607$ THz. The correction factor is $1+0.150/4=1.038$, giving 0.630 THz against 0.621 THz from the root. The error relative to that exact lowering falls only from about 2.3% to 1.4%. The coefficient $(7r-3)/4$ happens to be small for this $r$, so the omitted higher orders are not negligible beside it.

## Consequence for the mesh, and limits of the model

The shortest primitive reciprocal vector of this lattice has length $\sqrt3\,(2\pi/a)$. On an $8\times8\times8$ mesh centred on $\mathbf q=0$, the smallest nonzero wavevector is one eighth of it, or about $5400\,q_*$. The leading large-$q$ formula gives a relative lowering of $\nu_{TO}$ by

$$\frac{0.4855}{2\times5376^2}=8.4\times10^{-9}.$$

This measures retardation alone. The ordinary dispersion from short-range forces, left out here, need not be small at that wavevector. A mesh whose first point lay at $q_*$ would need about 43,000 points along each axis. In the electrostatic calculation, "$q\to0$" therefore means the window $q_*\ll q\ll2\pi/a$, and for an insulator the electrostatic splitting, with the raised mode polarized along $\mathbf q$, is the correct limit within it.

Taking $K$ at $q=0$ is safe in the crossover itself. There $q_*a=2.5\times10^{-4}$, and short-range corrections scale as $(qa)^2$, which is only $6\times10^{-8}$. A constant $\varepsilon_\infty$ is the cruder assumption. It needs $\hbar\omega$ far below the electronic absorption, and a single electronic resonance at 4 eV would lower the last $\nu_+$ in the table by about 1 THz.

Other assumptions can fail sooner. In a sample not much larger than 12 micrometres, $q$ near $q_*$ is no longer a good label and the surfaces must be included. With damping, the longitudinal and upper transverse lines overlap once the small gap near $q=0$ is less than the linewidth, unless the measurement separates the polarizations. Free carriers screen the longitudinal field at wavevectors below the screening wavevector, which can lie well inside the window. For GaAs-like parameters with $10^{18}$ degenerate electrons per cm$^3$ it is about $350\,q_*$, and at $20\,q_*$ the longitudinal response consists of coupled plasmon–phonon modes near 7.3 and 11.6 THz in place of the mode at 8.75 THz. Several infrared-active modes or a non-cubic crystal require a permittivity with several resonances or a permittivity tensor in place of the single-mode isotropic model.

The numerical check diagonalizes the coupled Newton–Maxwell equations without using the polariton dispersion relation. Against the result it checks the degeneracy at $q=0$, the branch frequencies, the weight $W_+$, the small-$q$ expansion of $\eta$ with its first correction, the speed $c/\sqrt{\varepsilon_s}$ and the leading large-$q$ term. It does not assert the coefficients $(5r-1)/4$ and $(7r-3)/4$ or the expansions of the weights, and the shift at the mesh point is computed from the dispersion relation itself.

## Table of computed values

```
MODEL INPUT
lattice constant a = 0.50 nm
masses = 30 and 60 u
Born charge number Z = 2.0
eps_inf = 3.00
nu_TO = 10.000 THz
DERIVED
reduced mass = 3.3211e-26 kg
cell volume V = 3.1250e-29 m^3
w_TO^2 = 3.9478e+27 s^-2
delta = 3.7246e+27 s^-2
w_LO = 8.7593e+13 rad/s
nu_LO = 13.941 THz
LO-TO splitting = 3.941 THz
r = (w_TO/w_LO)^2 = 0.5145
eps_static = 5.830
q_star = 5.0607e+05 m^-1
wavelength 2 pi/q_star = 12.42 micrometre
2 pi/a = 1.2566e+10 m^-1
q_star/(2 pi/a) = 4.027e-05
THREE OPTICAL FREQUENCIES AT q=0, from diagonalization (THz)
13.940791  13.940791  13.940791
BRANCHES: x, nu_lower, nu_upper, nu_upper-nu_LO (THz), W_upper
  0.0    0.0000   13.9408    0.0000  1.00000
  0.1    0.9976   13.9748    0.0340  0.99512
  0.5    4.6894   14.8641    0.9233  0.86632
  1.0    7.6770   18.1592    4.2184  0.50000
  2.0    9.3788   29.7282   15.7874  0.13368
 10.0    9.9757  139.7476  125.8068  0.00488
TRANSVERSE FIELD RATIO eps0*eps_inf*E/P
upper branch, x=0.1: -1.0101
lower branch, x=10: 0.00515
PHONON MESH
mesh points per axis = 8
smallest nonzero q / q_star = 5376.2
relative lowering of nu_TO there = 8.398e-09
points per axis to reach q_star = 43009
ZONE FRACTION q_star/(2 pi/a) FOR OTHER MODEL CRYSTALS
soft: nu_LO=5 THz, a=0.6 nm, eps_inf=2.5: 1.58e-05
stiff: nu_LO=40 THz, a=0.4 nm, eps_inf=4.0: 1.07e-04
```
